# Silicon interstitials emitted by oxygen precipitates: examination question with answers: a numerical check

```python
"""
Result under test: when SiO2 precipitates in silicon and its misfit is fully
relieved by emitting silicon atoms, the number emitted per oxygen atom is
    beta = (omega_ox / omega_si - 1) / 2,   about 0.6.
omega_si: volume per silicon site; omega_ox: volume per SiO2 unit (angstrom^3).
If each emitted atom costs an energy w, emission stops a little earlier:
    1 + 2 beta = (omega_ox / omega_si) / sqrt(1 + 2 q),  q = w / (M omega_si),
    1 / M = 1 / K_oxide + 3 / (4 G_silicon).
Internal units: angstrom, GPa, and GPa angstrom^3 for energy.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

# Inputs; material parameters are rough typical values
omega_si, omega_ox = 20.0, 45.0
bulk_oxide, shear_si = 37.0, 65.0            # GPa
shear_low, shear_high = 51.0, 80.0           # GPa, two cubic shear moduli
temperature_c = 1000.0
temperature = const.convert_temperature(temperature_c, "Celsius", "Kelvin")
oxygen_lost, precipitate_density = 5e17, 1e9  # cm^-3
fault_energy, interface_energy = 0.07, 0.5    # J/m^2
alpha_si, alpha_ox = 4e-6, 0.5e-6            # linear expansion, 1/K
interstitial_eq, vacancies = 1e13, 1e14       # cm^-3
supersaturation = 10.0
density_glass, density_quartz = 2.20, 2.65    # g/cm^3
molar_mass = 28.086 + 2 * 15.999              # g/mol
ev_per_unit = 1e9 * 1e-30 / const.e           # eV per GPa angstrom^3

lattice = (8 * omega_si) ** (1 / 3)
d111 = lattice / np.sqrt(3)


def full_relief(v_ox, v_si):
    return (v_ox / v_si - 1) / 2


def stiffness(shear):
    return 1 / (1 / bulk_oxide + 3 / (4 * shear))


def partial_relief(cost, shear=shear_si):
    q = cost / (stiffness(shear) * omega_si)
    return (omega_ox / omega_si / np.sqrt(1 + 2 * q) - 1) / 2


def sphere_radius(units):
    return (3 * units * omega_ox / (4 * np.pi)) ** (1 / 3)


def fault_radius(atoms):
    return np.sqrt(atoms * omega_si / (np.pi * d111))


beta = full_relief(omega_ox, omega_si)

# Test: explicit diamond lattice, count the sites replaced by the oxide
cells = np.arange(-12, 13)
corners = np.stack(np.meshgrid(cells, cells, cells, indexing="ij"), -1)
corners = corners.reshape(-1, 1, 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
sites = lattice * (corners + basis).reshape(-1, 3)
rng = np.random.default_rng(4)
centres = lattice * rng.random((24, 3))
units_test = 15000
radius_test = sphere_radius(units_test)
counts = [np.count_nonzero(np.sum((sites - c) ** 2, axis=1) < radius_test**2)
          for c in centres]
beta_count = (np.mean(counts) - units_test) / (2 * units_test)
assert abs(beta_count - beta) < 0.003  # residual surface-count scatter

# Test: number of atoms in a disc one {111} spacing thick
atoms_test, layers = 1000, 8
disc_radius = fault_radius(atoms_test)
axis = np.ones(3) / np.sqrt(3)
disc_counts = []
for centre in centres:
    rel = sites - centre
    height = rel @ axis
    lateral2 = np.sum(rel**2, axis=1) - height**2
    inside = ((height >= -layers * d111 / 2) & (height < layers * d111 / 2)
              & (lateral2 < disc_radius**2))
    disc_counts.append(np.count_nonzero(inside) / layers)
atoms_count = np.mean(disc_counts)
assert abs(atoms_count / atoms_test - 1) < 0.005  # edge-count scatter


# Test: radial finite elements for a misfitting sphere of unit radius
def elastic_sphere(misfit, bulk_matrix):
    nodes = np.r_[np.linspace(0, 1, 61), np.geomspace(1, 30, 401)[1:]]
    number = len(nodes) - 1
    rows = np.zeros((2 * number, number + 1))
    target = np.zeros(2 * number)
    for i in range(number):
        r1, r2 = nodes[i], nodes[i + 1]
        volume = 4 * np.pi / 3 * (r2**3 - r1**3)
        slope = np.array([-1, 1]) / (r2 - r1)
        hoop = np.array([1, 1]) / (r1 + r2)
        in_oxide = i < 60
        bulk = bulk_oxide if in_oxide else bulk_matrix
        shear = 30.0 if in_oxide else shear_si
        w_bulk = np.sqrt(bulk * volume / 2)
        w_shear = np.sqrt(2 * shear * volume / 3)
        rows[2 * i, i:i + 2] = w_bulk * (slope + 2 * hoop)
        rows[2 * i + 1, i:i + 2] = w_shear * (slope - hoop)
        target[2 * i] = w_bulk * misfit if in_oxide else 0.0
    u = np.r_[0, np.linalg.lstsq(rows[:, 1:], target, rcond=None)[0]]
    energy = np.sum((rows @ u - target) ** 2)
    pressure = bulk_oxide * (misfit - 3 * u[60])
    return energy / (4 * np.pi / 3), pressure


misfit_test = 0.02
for bulk_matrix in (98.0, 200.0):
    energy_fe, pressure_fe = elastic_sphere(misfit_test, bulk_matrix)
    m_fe = 2 * energy_fe / misfit_test**2
    # tolerance covers the mesh and the finite outer radius
    assert abs(m_fe / stiffness(shear_si) - 1) < 1e-3
    assert abs(pressure_fe / (stiffness(shear_si) * misfit_test) - 1) < 1e-3
m_fe = 2 * elastic_sphere(misfit_test, 98.0)[0] / misfit_test**2

# Costs per emitted atom: stacking-fault sink, and a given supersaturation
kt_ev = const.k * temperature / const.e
fault_pressure = fault_energy / (d111 * 1e-10) / 1e9
cost_fault = fault_pressure * omega_si
cost_super = kt_ev * np.log(supersaturation) / ev_per_unit


# Test: minimise elastic energy plus emission cost, per SiO2 unit
def total_energy(emitted, cost):
    cavity = (1 + emitted) * omega_si
    return m_fe * (omega_ox - cavity) ** 2 / (2 * cavity) + cost * emitted


for cost in (0.0, cost_fault, cost_super):
    best = minimize_scalar(total_energy, bounds=(0.2, 2.0), args=(cost,),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(best.x / 2 - partial_relief(cost)) < 1e-3
    theta = omega_ox / ((1 + best.x) * omega_si) - 1
    # pressure law is first order: its relative error must be below theta
    assert abs(m_fe * theta * omega_si - cost) <= theta * cost + 1e-3

# Worked example
units = oxygen_lost / precipitate_density / 2
emitted_each = 2 * beta * units
radius_p = sphere_radius(units)
radius_f = fault_radius(emitted_each)
emitted_density = beta * oxygen_lost
s_fault = np.exp(cost_fault * ev_per_unit / kt_ev)
q_super = cost_super / (stiffness(shear_si) * omega_si)
beta_first = beta - omega_ox / omega_si * q_super / 2
heating = temperature_c - 20.0
beta_hot = full_relief(omega_ox * (1 + alpha_ox * heating) ** 3,
                       omega_si * (1 + alpha_si * heating) ** 3)
a_measured = const.value("lattice parameter of silicon") * 1e10
v_si = a_measured**3 / 8
v_glass = molar_mass / density_glass / const.N_A * 1e24
v_quartz = molar_mass / density_quartz / const.N_A * 1e24
capillary = 2 * interface_energy / (radius_p * 1e-10) / 1e6
line_pressure = shear_si * d111 / radius_f * 1e3

print(f"Volume per Si site, input: {omega_si:.1f} A^3")
print(f"Volume per SiO2 unit, input: {omega_ox:.1f} A^3")
print(f"Excess volume per SiO2: {omega_ox - omega_si:.1f} A^3")
print(f"Interstitials per SiO2: {2 * beta:.3f}")
print(f"Interstitials per oxygen, beta: {beta:.3f}")
print(f"beta from lattice count: {beta_count:.4f}")
print(f"SiO2 units in lattice count: {units_test}")
print(f"Disc atoms, formula and count: {atoms_test}, {atoms_count:.1f}")
print(f"Si site volume from lattice parameter: {v_si:.2f} A^3")
print(f"Glass density, rough: {density_glass:.2f} g/cm^3")
print(f"SiO2 volume from glass density: {v_glass:.1f} A^3")
print(f"beta from these two volumes: {full_relief(v_glass, v_si):.3f}")
print(f"Quartz density, rough: {density_quartz:.2f} g/cm^3")
print(f"SiO2 volume from quartz density: {v_quartz:.1f} A^3")
print(f"beta for quartz density: {full_relief(v_quartz, v_si):.3f}")
print(f"Anneal temperature: {temperature:.0f} K")
print(f"kT: {kt_ev:.4f} eV")
print(f"Oxygen precipitated: {oxygen_lost:.1e} cm^-3")
print(f"Precipitate density: {precipitate_density:.1e} cm^-3")
print(f"SiO2 units per precipitate: {units:.2e}")
print(f"Precipitate radius: {radius_p / 10:.0f} nm")
print(f"Interstitials per precipitate: {emitted_each:.3e}")
print(f"Emitted interstitial density: {emitted_density:.3e} cm^-3")
print(f"Equilibrium interstitials, rough: {interstitial_eq:.0e} cm^-3")
print(f"Emitted / equilibrium: {emitted_density / interstitial_eq:.2e}")
print(f"{{111}} spacing: {d111 / 10:.4f} nm")
print(f"Stacking-fault radius: {radius_f / 10:.0f} nm")
print(f"Oxide bulk modulus: {bulk_oxide:.0f} GPa")
print(f"Silicon shear modulus: {shear_si:.0f} GPa")
print(f"Misfit stiffness M: {stiffness(shear_si):.2f} GPa")
print(f"M from finite elements: {m_fe:.2f} GPa")
print(f"Fault energy, rough: {fault_energy:.2f} J/m^2")
print(f"Fault cost per interstitial: {cost_fault * ev_per_unit:.4f} eV")
print(f"Supersaturation held by fault: {s_fault:.2f}")
print(f"Residual pressure, fault sink: {fault_pressure:.3f} GPa")
print(f"beta with fault sink: {partial_relief(cost_fault):.3f}")
print(f"Trial supersaturation: {supersaturation:.0f}")
print(f"Cost at trial value: {cost_super * ev_per_unit:.4f} eV")
print(f"Pressure at trial value: {cost_super / omega_si:.2f} GPa")
print(f"q at trial value: {q_super:.4f}")
print(f"beta at trial value, closed form: {partial_relief(cost_super):.3f}")
print(f"beta at trial value, first order: {beta_first:.3f}")
for g in (shear_low, shear_high):
    print(f"beta at trial value, G = {g:.0f} GPa: "
          f"{partial_relief(cost_super, g):.3f}")
print(f"Linear expansion of Si, rough: {alpha_si:.1e} 1/K")
print(f"Linear expansion of SiO2, rough: {alpha_ox:.1e} 1/K")
print(f"Heating from room temperature: {heating:.0f} K")
print(f"beta with thermal expansion: {beta_hot:.3f}")
print(f"Interface energy, rough: {interface_energy:.1f} J/m^2")
print(f"Interface pressure 2 sigma/R: {capillary:.1f} MPa")
print(f"Fault line-tension pressure G b/R: {line_pressure:.1f} MPa")
print(f"Grown-in vacancies, rough upper: {vacancies:.0e} cm^-3")
print(f"Vacancies / emitted: {vacancies / emitted_density:.1e}")
print(f"Left in solution / emitted: "
      f"{s_fault * interstitial_eq / emitted_density:.1e}")
print("all assertions hold")
```

Printed output:

```
Volume per Si site, input: 20.0 A^3
Volume per SiO2 unit, input: 45.0 A^3
Excess volume per SiO2: 25.0 A^3
Interstitials per SiO2: 1.250
Interstitials per oxygen, beta: 0.625
beta from lattice count: 0.6250
SiO2 units in lattice count: 15000
Disc atoms, formula and count: 1000, 1000.7
Si site volume from lattice parameter: 20.02 A^3
Glass density, rough: 2.20 g/cm^3
SiO2 volume from glass density: 45.4 A^3
beta from these two volumes: 0.632
Quartz density, rough: 2.65 g/cm^3
SiO2 volume from quartz density: 37.6 A^3
beta for quartz density: 0.440
Anneal temperature: 1273 K
kT: 0.1097 eV
Oxygen precipitated: 5.0e+17 cm^-3
Precipitate density: 1.0e+09 cm^-3
SiO2 units per precipitate: 2.50e+08
Precipitate radius: 139 nm
Interstitials per precipitate: 3.125e+08
Emitted interstitial density: 3.125e+17 cm^-3
Equilibrium interstitials, rough: 1e+13 cm^-3
Emitted / equilibrium: 3.12e+04
{111} spacing: 0.3134 nm
Stacking-fault radius: 2519 nm
Oxide bulk modulus: 37 GPa
Silicon shear modulus: 65 GPa
Misfit stiffness M: 25.93 GPa
M from finite elements: 25.93 GPa
Fault energy, rough: 0.07 J/m^2
Fault cost per interstitial: 0.0279 eV
Supersaturation held by fault: 1.29
Residual pressure, fault sink: 0.223 GPa
beta with fault sink: 0.615
Trial supersaturation: 10
Cost at trial value: 0.2526 eV
Pressure at trial value: 2.02 GPa
q at trial value: 0.0780
beta at trial value, closed form: 0.546
beta at trial value, first order: 0.537
beta at trial value, G = 51 GPa: 0.541
beta at trial value, G = 80 GPa: 0.550
Linear expansion of Si, rough: 4.0e-06 1/K
Linear expansion of SiO2, rough: 5.0e-07 1/K
Heating from room temperature: 980 K
beta with thermal expansion: 0.614
Interface energy, rough: 0.5 J/m^2
Interface pressure 2 sigma/R: 7.2 MPa
Fault line-tension pressure G b/R: 8.1 MPa
Grown-in vacancies, rough upper: 1e+14 cm^-3
Vacancies / emitted: 3.2e-04
Left in solution / emitted: 4.1e-05
all assertions hold
```
